# A failing check and its repair

Subject: Thin-film resistivity slope with two unequal mean free paths.

```python
"""
Result under test: two spherical carrier groups of equal Fermi area, with mean
free paths in ratio 3, give a thick diffuse film a resistivity slope
d(rho)/d(1/d) that is 5/4 of the common-mean-free-path value.

Symbols: d = film thickness, lam = mean free path, area = Fermi-surface area,
rho = resistivity, mu = direction cosine to the film normal,
p = specular fraction at a wall, C = e^2/(12 pi^3 hbar).
General slope: (3/(8 C)) sum(area*lam^2) / sum(area*lam)^2.
Lengths are in nm and resistivities in microohm cm unless a name says SI.
"""
import numpy as np
from scipy.constants import e, hbar, k as k_boltzmann, m_e, pi
from scipy.integrate import quad
from scipy.special import expn

C_SI = e**2 / (12 * pi**3 * hbar)
TO_MICROOHM_CM = 1e8


def bulk_resistivity(areas, paths):
    """Areas in nm^-2, paths in nm; result in microohm cm."""
    sigma_si = C_SI * np.dot(areas, paths) * 1e9
    return TO_MICROOHM_CM / sigma_si


def wall_loss(lam, d, p=0.0):
    """Lost fraction of one group's conductivity, by angular quadrature."""
    def integrand(mu):
        decay = np.exp(-d / (lam * mu))
        wall = (1 - p) / (1 - p * decay)
        return 1.5 * (1 - mu**2) * lam * mu / d * (1 - decay) * wall
    return quad(integrand, 0, 1, epsabs=1e-13, epsrel=1e-11)[0]


def film_resistivity(areas, paths, d, p=0.0):
    kept = [lam * (1 - wall_loss(lam, d, p)) for lam in paths]
    return bulk_resistivity(areas, kept)


def numerical_slope(areas, paths, p=0.0):
    """Thick-film slope by extrapolation of finite-thickness results."""
    rho0 = bulk_resistivity(areas, paths)
    def scaled_rise(d):
        return d * (film_resistivity(areas, paths, d, p) - rho0)
    return 2 * scaled_rise(20000.0) - scaled_rise(10000.0)


def slope_formula(areas, paths):
    areas, paths = np.array(areas), np.array(paths)
    shape = np.sum(areas * paths**2) / np.sum(areas * paths)**2
    return 3 / (8 * C_SI) * shape * 1e9 * TO_MICROOHM_CM


# Example: round model parameters
k_fermi = 10.0
paths = np.array([5.0, 15.0])
area = 4 * pi * k_fermi**2
areas = np.array([area, area])
common_paths = np.full(2, paths.mean())
d_example = 60.0
temperature = 300.0
rho0 = bulk_resistivity(areas, paths)

# Bulk conductivity from a thermal energy integral, with unequal masses
masses = np.array([2.0, 1.0]) * m_e
thermal_sigma = 0.0
fermi_energies = []
for mass, lam in zip(masses, paths):
    fermi_energy = (hbar * k_fermi * 1e9)**2 / (2 * mass)
    fermi_energies.append(fermi_energy / e)
    tau = lam * 1e-9 * mass / (hbar * k_fermi * 1e9)
    def energy_integrand(x):
        energy = fermi_energy + x * k_boltzmann * temperature
        wave = np.sqrt(2 * mass * energy) / hbar
        speed = hbar * wave / mass
        states = 4 * pi * wave * mass / hbar**2 / (4 * pi**3)
        return states * speed**2 / 3 / (4 * np.cosh(x / 2)**2)
    thermal_sigma += e**2 * tau * quad(energy_integrand, -40, 40,
                                       points=[0], epsabs=0)[0]
thermal_shift = thermal_sigma * rho0 / TO_MICROOHM_CM - 1
# The tolerance allows for the physical thermal correction of order (kT/E_F)^2.
assert abs(thermal_shift) < 1e-3

# Random free flights cut off at the walls test the loss law
rng = np.random.default_rng(12345)
samples = 2_000_000
flight_losses = []
for lam in paths:
    mu = rng.uniform(-1, 1, samples)
    azimuth = rng.uniform(0, 2 * pi, samples)
    z = rng.uniform(0, d_example, samples)
    wall_distance = np.where(mu > 0, z, d_example - z) / np.abs(mu)
    flight = rng.exponential(lam, samples)
    n_x_squared = (1 - mu**2) * np.cos(azimuth)**2
    lost = 3 * np.mean(n_x_squared * np.maximum(flight - wall_distance, 0)) / lam
    flight_losses.append(lost)
    # Statistical noise is the reason for the three-percent tolerance.
    assert abs(lost / (3 * lam / (8 * d_example)) - 1) < 0.03

# Thick-film slopes, several path ratios and one unequal-area case
slope_two = numerical_slope(areas, paths)
slope_common = numerical_slope(areas, common_paths)
slope_ratio = slope_two / slope_common
assert abs(slope_ratio - 1.25) < 1e-4
assert abs(slope_two / slope_formula(areas, paths) - 1) < 1e-4
other_common = numerical_slope(areas, np.array([4.0, 4.0]))
assert abs(other_common / slope_common - 1) < 1e-4
ratio_table = []
for r in (1.0, 2.0, 3.0, 5.0, 10.0):
    found = numerical_slope(areas, np.array([5.0, 5.0 * r])) / slope_common
    assert abs(found - 1 - ((r - 1) / (r + 1))**2) < 2e-4
    ratio_table.append((r, found))
unequal = np.array([area, 2.5 * area])
assert abs(numerical_slope(unequal, paths) / slope_formula(unequal, paths) - 1) < 1e-4
effective_path = 8 * slope_two / (3 * rho0)


# Integral-equation solution, optionally with intergroup in-scattering
def integral_equation_ratio(coupling, d=200.0, cells=600):
    """Coupling in nm^-1; bulk drift lengths stay fixed at the example paths."""
    out_paths = paths / (1 + coupling * paths[::-1])
    edges = np.linspace(0, d, cells + 1)
    centres = (edges[1:] + edges[:-1]) / 2
    operators = []
    for out_path in out_paths:
        s = (edges[None, :] - centres[:, None]) / out_path
        distance = np.abs(s)
        primitive = np.sign(s) * (0.5 - 0.75 * (expn(2, distance) - expn(4, distance)))
        operators.append(out_path * np.diff(primitive, axis=1))
    identity = np.eye(cells)
    matrix = np.block([[identity, -coupling * operators[0]],
                       [-coupling * operators[1], identity]])
    source = np.concatenate([op.sum(axis=1) for op in operators])
    drift = np.linalg.solve(matrix, source).reshape(2, cells).mean(axis=1)
    lost_fraction = 1 - drift.sum() / paths.sum()
    return 8 * d * lost_fraction / (3 * paths.mean())


uncoupled_ratio = integral_equation_ratio(0.0)
# Finite cells near the walls limit the accuracy of this solution.
assert abs(uncoupled_ratio - 1.25) < 4e-3
coupling = 0.02
coupled_ratio = integral_equation_ratio(coupling)
returned_share = coupling * paths[::-1] / (1 + coupling * paths[::-1])

# Grain boundaries normal to the current, grain size equal to thickness
reflection = 0.3


def grain_resistivity(group_paths, grain):
    kept = []
    for lam in group_paths:
        alpha = lam / grain * reflection / (1 - reflection)
        kept.append(lam * 3 * quad(lambda c: c**3 / (c + alpha), 0, 1,
                                   epsabs=1e-13)[0])
    return bulk_resistivity(areas, kept)


grain_rise = grain_resistivity(paths, d_example) - rho0
large_grain = 1e5
grain_ratio = ((grain_resistivity(paths, large_grain) - rho0)
               / (grain_resistivity(common_paths, large_grain) - rho0))
assert abs(grain_ratio - 1.25) < 1e-3

# Partial specularity, with each carrier staying in its group
p_example = 0.2
specular_slope = numerical_slope(areas, paths, p_example)
specular_ratio = specular_slope / numerical_slope(areas, common_paths, p_example)
assert abs(specular_slope / slope_two - (1 - p_example)) < 1e-4
assert abs(specular_ratio - 1.25) < 1e-4


# Spheroidal surfaces: integrate over the actual surface area
def relative_slope_coefficient(mass_ratio):
    """Fractional loss times d over the maximum in-plane drift length."""
    def surface_weight(theta):
        s, c = np.sin(theta), np.cos(theta)
        surface = s * np.sqrt(mass_ratio * s**2 + c**2)
        speed = np.sqrt(s**2 + c**2 / mass_ratio)
        return surface * s**2 / speed
    conductivity = quad(surface_weight, 0, pi / 2)[0]
    loss = quad(lambda t: surface_weight(t) * np.cos(t) / np.sqrt(mass_ratio),
                0, pi / 2)[0]
    return loss / conductivity


mass_ratio = 1.5
anisotropy_factor = relative_slope_coefficient(mass_ratio) / relative_slope_coefficient(1.0)
assert abs(relative_slope_coefficient(1.0) - 3 / 8) < 1e-9
assert abs(anisotropy_factor - mass_ratio**-0.5) < 1e-9

# Hard-wall subbands at fixed Fermi energy
subbands = int(k_fermi * d_example / pi)
levels = pi * np.arange(1, subbands + 1) / d_example
film_density = np.sum(k_fermi**2 - levels**2) / (2 * pi * d_example)
density_shift = film_density / (k_fermi**3 / (3 * pi**2)) - 1

# Temperature of use, both paths scaling as 1/T
hot_temperature = 378.0
hot_paths = paths * temperature / hot_temperature
hot_rho0 = bulk_resistivity(areas, hot_paths)
hot_slope = numerical_slope(areas, hot_paths)
assert abs(hot_slope / slope_two - 1) < 1e-4

print("INPUTS AND BULK")
print(f"Fermi radius of each group: {k_fermi:.1f} nm^-1")
print(f"Fermi area of each group: {area:.1f} nm^-2")
print(f"mean free paths: {paths[0]:.1f}, {paths[1]:.1f} nm")
print(f"matched common mean free path: {common_paths[0]:.1f} nm")
print(f"bulk resistivity: {rho0:.3f} microohm cm")
print(f"long-path share of bulk current: {100*paths[1]/paths.sum():.1f} percent")
print("THICK-FILM SLOPES")
print(f"two-group slope: {slope_two:.3f} microohm cm nm")
print(f"two-group slope converted: {slope_two*1e-17:.4e} ohm m^2")
print(f"common-path slope: {slope_common:.3f} microohm cm nm")
print(f"slope ratio: {slope_ratio:.5f}")
print(f"effective path from slope: {effective_path:.3f} nm")
print(f"integral-equation slope ratio: {uncoupled_ratio:.4f}")
for r, found in ratio_table:
    print(f"path ratio {r:.0f}: slope ratio {found:.4f}")
print("FILM RESISTIVITIES, microohm cm")
for d in (60.0, 30.0, 15.0):
    two = film_resistivity(areas, paths, d)
    common = film_resistivity(areas, common_paths, d)
    linear = rho0 + slope_two / d
    print(f"d={d:.0f} nm: two-group {two:.3f}, common {common:.3f}, linear {linear:.3f}")
    print(f"  ratio of rises, two-group/common: {(two-rho0)/(common-rho0):.3f}")
print(f"LOSSES AND NEGLECTED EFFECTS AT d={d_example:.0f} nm")
for lam, lost in zip(paths, flight_losses):
    print(f"path {lam:.0f} nm: flight loss {100*lost:.2f}, "
          f"law {100*3*lam/(8*d_example):.2f} percent")
surface_rise = film_resistivity(areas, paths, d_example) - rho0
print(f"surface resistivity rise: {surface_rise:.3f} microohm cm")
print(f"grain size: {d_example:.0f} nm; boundary reflection: {reflection:.2f}")
print(f"grain-only resistivity rise: {grain_rise:.3f} microohm cm")
print(f"large-grain slope ratio: {grain_ratio:.4f}")
print(f"specular fraction: {p_example:.2f}; slope: {specular_slope:.3f} microohm cm nm")
print(f"slope ratio with that specular fraction: {specular_ratio:.4f}")
print(f"intergroup in-scattering coupling: {coupling:.3f} nm^-1")
print(f"bulk in-scattering/out-scattering: {100*returned_share[0]:.1f}, "
      f"{100*returned_share[1]:.1f} percent")
print(f"two-group slope with in-scattering / common-path slope without it: {coupled_ratio:.4f}")
print(f"normal/in-plane mass ratio: {mass_ratio:.2f}")
print(f"relative-slope factor from anisotropy: {anisotropy_factor:.4f}")
print(f"Fermi energies: {fermi_energies[0]:.3f}, {fermi_energies[1]:.3f} eV")
print(f"masses: {masses[0]/m_e:.1f}, {masses[1]/m_e:.1f} electron masses")
print(f"thermal conductivity shift at {temperature:.0f} K: {100*thermal_shift:.4f} percent")
print(f"occupied subbands per group: {subbands}")
print(f"hard-wall density shift: {100*density_shift:.3f} percent")
print(f"bulk resistivity at {hot_temperature:.0f} K: {hot_rho0:.3f} microohm cm")
print(f"two-group slope at {hot_temperature:.0f} K: {hot_slope:.3f} microohm cm nm")
print("every check passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 106, in <module>
    assert abs(slope_two / slope_formula(areas, paths) - 1) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was a unit conversion in the program's closed slope formula: the reciprocal Fermi area is in nm², and its factor of 1e-18 to m² had been left out, so the formula came out too large by that factor. The conversion is now written out in full, and the derivation and the numerical film calculation are unchanged. No test, tolerance or example parameter has been changed.

Repair:

```diff
@@ -48,7 +48,10 @@
 
 def slope_formula(areas, paths):
+    """Closed slope formula; result in microohm cm nm."""
     areas, paths = np.array(areas), np.array(paths)
-    shape = np.sum(areas * paths**2) / np.sum(areas * paths)**2
-    return 3 / (8 * C_SI) * shape * 1e9 * TO_MICROOHM_CM
+    inverse_area_nm2 = np.sum(areas * paths**2) / np.sum(areas * paths)**2
+    slope_si = 3 / (8 * C_SI) * inverse_area_nm2 * 1e-18
+    nm_per_metre = 1e9
+    return slope_si * TO_MICROOHM_CM * nm_per_metre
 
 
```

After the repair:

```
INPUTS AND BULK
Fermi radius of each group: 10.0 nm^-1
Fermi area of each group: 1256.6 nm^-2
mean free paths: 5.0, 15.0 nm
matched common mean free path: 10.0 nm
bulk resistivity: 6.082 microohm cm
long-path share of bulk current: 75.0 percent
THICK-FILM SLOPES
two-group slope: 28.509 microohm cm nm
two-group slope converted: 2.8509e-16 ohm m^2
common-path slope: 22.807 microohm cm nm
slope ratio: 1.25000
effective path from slope: 12.500 nm
integral-equation slope ratio: 1.2492
path ratio 1: slope ratio 1.0000
path ratio 2: slope ratio 1.1111
path ratio 3: slope ratio 1.2500
path ratio 5: slope ratio 1.4444
path ratio 10: slope ratio 1.6694
FILM RESISTIVITIES, microohm cm
d=60 nm: two-group 6.596, common 6.487, linear 6.557
  ratio of rises, two-group/common: 1.268
d=30 nm: two-group 7.166, common 6.942, linear 7.032
  ratio of rises, two-group/common: 1.261
d=15 nm: two-group 8.310, common 7.917, linear 7.983
  ratio of rises, two-group/common: 1.214
LOSSES AND NEGLECTED EFFECTS AT d=60 nm
path 5 nm: flight loss 3.15, law 3.12 percent
path 15 nm: flight loss 9.43, law 9.38 percent
surface resistivity rise: 0.514 microohm cm
grain size: 60 nm; boundary reflection: 0.30
grain-only resistivity rise: 0.780 microohm cm
large-grain slope ratio: 1.2500
specular fraction: 0.20; slope: 22.807 microohm cm nm
slope ratio with that specular fraction: 1.2500
intergroup in-scattering coupling: 0.020 nm^-1
bulk in-scattering/out-scattering: 23.1, 9.1 percent
two-group slope with in-scattering / common-path slope without it: 1.2264
normal/in-plane mass ratio: 1.50
relative-slope factor from anisotropy: 0.8165
Fermi energies: 1.905, 3.810 eV
masses: 2.0, 1.0 electron masses
thermal conductivity shift at 300 K: 0.0099 percent
occupied subbands per group: 190
hard-wall density shift: -0.393 percent
bulk resistivity at 378 K: 7.663 microohm cm
two-group slope at 378 K: 28.509 microohm cm nm
every check passed
```
